# Boundary-limited phonon mean free path with planar diffuse grain boundaries: a program that tests the result

```python
# Result under test: gray phonons crossing diffuse planar boundaries have the
# boundary-limited mean free path  L_b = 3 d t / [4 (1 - t)].
# d: boundary spacing, t: flux-averaged transmission, v: group speed,
# C: heat capacity per volume, L0: mean free path inside a grain,
# k = C v L / 3: thermal conductivity. Transport solvers use d = v = 1.
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import toeplitz
from scipy.optimize import brentq
from scipy.special import expn


def boundary_path(t, d=1.0):
    return 3 * d * t / (4 * (1 - t))


def periodic_grain(t, thickness, cells=60, angles=32):
    """Solve the gray transport equation in one grain of a periodic stack.

    thickness = d/L0. Returns the effective path / d and the energy profile.
    The isotropic intensity falls by one unit per period."""
    nodes, weights = np.polynomial.legendre.leggauss(angles)
    mu, w = (nodes + 1) / 2, weights / 2
    unit = np.eye(cells + 2)
    optical = thickness / cells / mu
    decay = np.exp(-optical)[:, None]
    mean_decay = (-np.expm1(-optical) / optical)[:, None]
    mean = np.zeros((cells, cells + 2))
    exits = []
    sweeps = ((range(cells), cells), (range(cells - 1, -1, -1), cells + 1))
    for order, inlet in sweeps:
        beam = np.tile(unit[inlet], (angles, 1))
        for i in order:
            mean[i] += 0.5 * w @ (unit[i] + (beam - unit[i]) * mean_decay)
            beam = unit[i] + (beam - unit[i]) * decay
        exits.append(2 * (w * mu) @ beam)
    right, left = exits
    enter_left, enter_right = unit[cells], unit[cells + 1]
    matrix = np.vstack([
        mean - unit[:cells],
        enter_left - t * right - (1 - t) * left,
        enter_right - t * left - (1 - t) * right,
        enter_left + enter_right])          # last row fixes the energy zero
    rhs = np.zeros(cells + 3)
    rhs[cells], rhs[cells + 1] = t, -t
    solution = np.linalg.lstsq(matrix, rhs, rcond=None)[0]
    flux = (enter_left - left) @ solution
    return 0.75 * flux, solution[:cells]


def slab_transmission(thickness, cells=400):
    """Diffuse transmission of a scattering slab from its integral equation."""
    h = thickness / cells
    e3 = expn(3, h * np.arange(cells + 1))
    column = np.empty(cells)
    column[0] = 1 - (1 - 2 * e3[1]) / (2 * h)
    column[1:] = (e3[:-2] - 2 * e3[1:-1] + e3[2:]) / (2 * h)
    wall = e3[:-1] - e3[1:]
    density = np.linalg.solve(np.eye(cells) - toeplitz(column), wall / (2 * h))
    return 1 - 2 * density @ wall


def isotropic(rng, number):
    vectors = rng.normal(size=(number, 3))
    return vectors / np.linalg.norm(vectors, axis=1)[:, None]


def walk_path(transmission, lateral=1e9, bulk=np.inf, specular=False,
              duration=200.0, walkers=20000):
    """Mean free path 3D/v from random flights through box-shaped grains.

    transmission is a function of the cosine of incidence; a huge lateral
    size means planar boundaries only."""
    rng = np.random.default_rng(7)
    size = np.array([1.0, lateral, lateral])
    rows = np.arange(walkers)
    position = rng.random((walkers, 3)) * size
    u = isotropic(rng, walkers)
    remaining = np.full(walkers, duration)
    x = np.zeros(walkers)
    while remaining.max() > 0:
        gap = np.where(u > 0, size - position, position) / np.abs(u)
        gap = np.maximum(gap, 0)
        axis = gap.argmin(axis=1)
        wall = gap[rows, axis]
        if np.isfinite(bulk):
            free = rng.exponential(bulk, walkers)
        else:
            free = np.full(walkers, np.inf)
        step = np.minimum(np.minimum(wall, free), remaining)
        alive = step < remaining
        position += u * step[:, None]
        x += u[:, 0] * step
        remaining = remaining - step
        hit = alive & (wall <= free)
        scattered = alive & (free < wall)
        cosine = np.abs(u[rows, axis])
        passes = rng.random(walkers) < transmission(cosine)
        sign = np.sign(u[rows, axis]) * np.where(passes, 1, -1)
        new = u.copy()
        if specular:
            new[rows, axis] = sign * cosine
        else:
            normal = np.sqrt(rng.random(walkers))
            side = np.sqrt(1 - normal**2)
            angle = 2 * np.pi * rng.random(walkers)
            new[rows, axis] = sign * normal
            new[rows, (axis + 1) % 3] = side * np.cos(angle)
            new[rows, (axis + 2) % 3] = side * np.sin(angle)
        u = np.where(hit[:, None], new, u)
        entry = np.where(sign > 0, 0.0, size[axis])
        position[rows[hit], axis[hit]] = entry[hit]
        if np.isfinite(bulk):
            u = np.where(scattered[:, None], isotropic(rng, walkers), u)
    return 1.5 * np.mean(x**2) / duration


def finite_stack_flux(t, boundaries):
    """Flux through a ballistic stack between black contacts at 1 and 0."""
    n = boundaries + 1
    matrix, rhs = np.eye(2 * n), np.zeros(2 * n)
    rhs[0] = 1.0                            # forward fluxes, then backward
    for g in range(1, n):
        matrix[g, g - 1] -= t
        matrix[g, n + g] -= 1 - t
        matrix[n + g - 1, n + g] -= t
        matrix[n + g - 1, g - 1] -= 1 - t
    fluxes = np.linalg.solve(matrix, rhs)
    return fluxes[0] - fluxes[n]


# Example inputs: rough regime of nanocrystalline silicon near 300 K.
C, v, L0, d, t = 0.9e6, 1800.0, 250e-9, 50e-9, 0.6
nm = 1e-9
print(f"heat capacity C = {C/1e6:.2f} MJ/(m^3 K)")
print(f"group speed v = {v:.0f} m/s")
print(f"intrinsic path L0 = {L0/nm:.0f} nm")
print(f"boundary spacing d = {d/nm:.0f} nm")
print(f"transmission t = {t:.2f}")

# Ballistic grains: transport solution against the derived path.
for trial in (0.1, 0.3, 0.6, 0.9):
    solved, profile = periodic_grain(trial, 1e-7)
    assert abs(solved / boundary_path(trial) - 1) < 1e-4
    assert np.ptp(profile) < 1e-3           # all of the drop is at boundaries
    print(f"t={trial:.1f}: L_b/d transport {solved:.4f}, "
          f"formula {boundary_path(trial):.4f}")

# Random flights; 20000 walkers give about one percent noise.
walk = walk_path(lambda c: t)
walk_angle = walk_path(lambda c: 0.9 * c)   # flux average is also 0.6
average_t = quad(lambda c: 2 * c * 0.9 * c, 0, 1)[0]
assert abs(average_t - t) < 1e-10
assert abs(walk / boundary_path(t) - 1) < 0.05
assert abs(walk_angle / boundary_path(average_t) - 1) < 0.05
print(f"random flights, constant t: L_b/d = {walk:.3f}")
print(f"random flights, t = 0.9 cos(angle): L_b/d = {walk_angle:.3f}")

# Internal scattering: size of the term missing from the sum of inverse paths.
for thickness in (0.1, 0.2, 1.0, 5.0):
    delta = 1 / slab_transmission(thickness) - 1 - 0.75 * thickness
    assert 0 < delta < 0.07
    print(f"d/L0={thickness:.1f}: delta = {delta:.4f}")
for trial in (0.3, 0.6, 0.9):
    for thickness in (0.2, 2.0):
        Q = slab_transmission(thickness)
        predicted = 0.75 / (1 / Q - 1 + (1 - trial) / trial)
        assert abs(periodic_grain(trial, thickness)[0] / predicted - 1) < 2e-3
walk_bulk = walk_path(lambda c: t, bulk=1.0)
solved_bulk = periodic_grain(t, 1.0)[0]
assert abs(walk_bulk / solved_bulk - 1) < 0.05
print(f"d/L0=1, t=0.6: L/d flights {walk_bulk:.3f}, "
      f"transport {solved_bulk:.3f}")

# Main results of the example.
L_b = boundary_path(t, d)
R = 4 * (1 - t) / (C * v * t)
k_bulk, k_b = C * v * L0 / 3, d / R
assert abs(C * v * periodic_grain(t, 1e-7)[0] * d / 3 / k_b - 1) < 1e-4
L_sum = 1 / (1 / L0 + 1 / L_b)
L_full = periodic_grain(t, d / L0)[0] * d
assert abs(L_sum / L_full - 1) < 0.05
print(f"boundary resistance R = {R*1e9:.3f} m^2 K/GW")
print(f"boundary-limited path L_b = {L_b/nm:.2f} nm")
print(f"bulk conductivity = {k_bulk:.1f} W/(m K)")
print(f"boundary-limited conductivity = {k_b:.2f} W/(m K)")
print(f"path from sum of inverse paths = {L_sum/nm:.2f} nm")
print(f"path from full transport solution = {L_full/nm:.2f} nm")
print(f"conductivity from sum = {C*v*L_sum/3:.2f} W/(m K)")
print(f"conductivity from full solution = {C*v*L_full/3:.2f} W/(m K)")
print(f"error of the sum = {100*(L_sum/L_full-1):.1f} %")

# Neglected: side walls of cubic grains.
cubic = walk_path(lambda c: t, lateral=1.0)
assert cubic < walk
print(f"cubic grains, ballistic: path = {cubic*d/nm:.1f} nm")
print(f"cubic / planar path = {cubic/boundary_path(t):.2f}")

# Neglected: specular boundaries with t = 0.9 cos(angle).
specular = 0.75 * quad(lambda c: 2 * c * 0.9 * c / (1 - 0.9 * c), 0, 1)[0]
walk_specular = walk_path(lambda c: 0.9 * c, specular=True, duration=400.0)
assert abs(walk_specular / specular - 1) < 0.07   # noise and finite duration
print(f"specular, t = 0.9 cos(angle): path = {specular*d/nm:.1f} nm")
print(f"same from random flights = {walk_specular*d/nm:.1f} nm")

# Neglected: spectrum. y = frequency / maximum, weight 3 y^2, classical modes,
# constant speed, intrinsic path L0/(3 y^2) so that its average is L0.
gamma = brentq(lambda g: quad(lambda y: 3*y*y/(1 + g*y), 0, 1)[0] - t, 0.01, 9)
L_spectrum = quad(lambda y: 3*y*y / (3*y*y/L0 + 1/L_b), 0, 1)[0]
L_frequency = quad(
    lambda y: 3*y*y / (3*y*y/L0 + 4*gamma*y/(3*d)), 1e-9, 1)[0]
print(f"spectral intrinsic path, constant t: L = {L_spectrum/nm:.1f} nm")
print(f"slope g in t = 1/(1 + g y): {gamma:.3f}")
print(f"spectral path and t(y): L = {L_frequency/nm:.1f} nm")

# Neglected: contacts of a finite film, operating temperature, wave effects.
N = 20
inverse_flux = 1 / finite_stack_flux(t, N)
assert abs(inverse_flux - (1 + N * (1 - t) / t)) < 1e-9
contact_share = 1 / inverse_flux
print(f"film with {N} boundaries: inverse transmission {inverse_flux:.3f}")
print(f"contact share of film resistance = {100*contact_share:.1f} %")
T_room, T_hot, sound = 300.0, 600.0, 6000.0
L_hot = 1 / (T_hot / T_room / L0 + 1 / L_b)
wavelength = constants.h * sound / (constants.k * T_room)
print(f"path at {T_hot:.0f} K with L0 ~ 1/T: {L_hot/nm:.1f} nm")
print(f"rough sound speed for wavelength = {sound:.0f} m/s")
print(f"thermal wavelength h c/(k_B T) at {T_room:.0f} K = "
      f"{wavelength/nm:.2f} nm")
print(f"thermal wavelength / d = {wavelength/d:.3f}")
print("finished without a failed check")
```

Printed output:

```
heat capacity C = 0.90 MJ/(m^3 K)
group speed v = 1800 m/s
intrinsic path L0 = 250 nm
boundary spacing d = 50 nm
transmission t = 0.60
t=0.1: L_b/d transport 0.0833, formula 0.0833
t=0.3: L_b/d transport 0.3214, formula 0.3214
t=0.6: L_b/d transport 1.1250, formula 1.1250
t=0.9: L_b/d transport 6.7500, formula 6.7500
random flights, constant t: L_b/d = 1.120
random flights, t = 0.9 cos(angle): L_b/d = 1.120
d/L0=0.1: delta = 0.0171
d/L0=0.2: delta = 0.0276
d/L0=1.0: delta = 0.0570
d/L0=5.0: delta = 0.0655
d/L0=1, t=0.6: L/d flights 0.509, transport 0.509
boundary resistance R = 1.646 m^2 K/GW
boundary-limited path L_b = 56.25 nm
bulk conductivity = 135.0 W/(m K)
boundary-limited conductivity = 30.37 W/(m K)
path from sum of inverse paths = 45.92 nm
path from full transport solution = 44.42 nm
conductivity from sum = 24.80 W/(m K)
conductivity from full solution = 23.99 W/(m K)
error of the sum = 3.4 %
cubic grains, ballistic: path = 24.6 nm
cubic / planar path = 0.44
specular, t = 0.9 cos(angle): path = 92.4 nm
same from random flights = 92.5 nm
spectral intrinsic path, constant t: L = 40.7 nm
slope g in t = 1/(1 + g y): 0.917
spectral path and t(y): L = 46.6 nm
film with 20 boundaries: inverse transmission 14.333
contact share of film resistance = 7.0 %
path at 600 K with L0 ~ 1/T: 38.8 nm
rough sound speed for wavelength = 6000 m/s
thermal wavelength h c/(k_B T) at 300 K = 0.96 nm
thermal wavelength / d = 0.019
finished without a failed check
```
